**Quantum capacitance of graphene against a 1 nm equivalent oxide**

The program tests the relation $|E_F|=\pi(\hbar v)^2C_{\rm ox}/(2e^2)$, where $E_F$ is the Fermi energy from the Dirac point, $v$ the band velocity and $C_{\rm ox}$ the insulator capacitance per area. For $v=10^6$ m/s and 1 nm equivalent oxide thickness it gives 0.147 eV. It counts honeycomb-lattice states over the whole Brillouin zone and asserts that the density and the quantum capacitance agree with the linear-band results within 2 percent; the printed ratios are 1.0009 and 0.9996. A separate calculation from constant-energy contours asserts the crossing within 0.5 percent, also for a changed velocity and a changed thickness. Numerical minimisation of the total energy at fixed gate voltage asserts that the total capacitance at the crossing is half of $C_{\rm ox}$. Further assertions compare the room-temperature crossing with quadrature, and the tunnelling exponent with a Schrödinger equation integrated through a tilted barrier. The output shows shifts below 0.2 meV from temperature, from the curvature of the nearest-neighbour band, and from potential disorder if a gate step moves the Dirac point equally everywhere. Second-neighbour hopping of 0.1 to 0.3 eV, which the program leaves out, would move the crossing by about 0.7 to 2 meV. The equal-step assumption needs regions much narrower than the insulator is thick, whereas a local Fermi energy needs regions wider than about $1/k_F=4.5$ nm, where $k_F$ is the Fermi wave number. The 5.13 nm HfO2 film in the program cannot meet both conditions, so the small disorder shift does not describe that device. For smooth regions much wider than the insulator is thick, a 50 meV spread instead raises the mean Fermi energy at which the total capacitance is half of $C_{\rm ox}$ by about 6 percent. The output also shows changes of 21 percent for a 10 percent higher velocity and of −28 percent for an extra 0.1 nm vacuum-like gap.

## Numerical check

```python
# Result under test: at zero temperature the quantum capacitance of graphene
# equals the gate-insulator capacitance C_ox when
#     |E_F| = pi (hbar v)^2 C_ox / (2 e^2),   C_ox = 3.9 eps0 / EOT.
# E_F: Fermi energy from the Dirac point; v: band velocity;
# EOT: equivalent oxide thickness; n: electron density per area.
# Internal units: eV, nm, V, elementary charge. Capacitance per area is then
# in e/(V nm^2), numerically equal to a density of states in 1/(eV nm^2).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar

EPS0 = sc.epsilon_0 / sc.e * 1e-9            # e/(V nm)
TO_UF_CM2 = sc.e * 1e14 * 1e6                # e/(V nm^2) -> uF/cm^2
KAPPA_SIO2 = 3.9
BOND = 0.142                                 # carbon bond length, nm

velocity = 1.0e6                             # m/s
eot = 1.0                                    # nm
kappa_film = 20.0                            # rough value for HfO2


def hbar_v(v):
    return sc.hbar * v / sc.e * 1e9          # eV nm


def insulator_capacitance(thickness):
    return KAPPA_SIO2 * EPS0 / thickness


def crossing_formula(v, thickness):
    return np.pi * hbar_v(v)**2 * insulator_capacitance(thickness) / 2


hv = hbar_v(velocity)
c_ox = insulator_capacitance(eot)
e_f = crossing_formula(velocity, eot)
density = e_f**2 / (np.pi * hv**2)
k_f = e_f / hv
v_ox = density / c_ox
v_gate = e_f + v_ox

# --- Count honeycomb-lattice states over the complete Brillouin zone ---
hopping = 2 * hv / (3 * BOND)
cell_area = 1.5 * np.sqrt(3) * BOND**2
n_grid = 6000
phase_a = 2 * np.pi * (np.arange(n_grid) + 0.37) / n_grid
phase_b = 2 * np.pi * (np.arange(n_grid) + 0.61) / n_grid
cos_b = np.cos(phase_b)
energies = e_f * np.array([0.8, 1.0, 1.2])
limits = (energies / hopping)**2
counts = np.zeros(3)
for a in phase_a:
    f_squared = 3 + 2*np.cos(a) + 2*cos_b + 2*np.cos(a - phase_b)
    for j, limit in enumerate(limits):
        counts[j] += np.count_nonzero(f_squared < limit)
n_counted = 2 * counts / n_grid**2 / cell_area      # factor 2: spin
cq_counted = (n_counted[2] - n_counted[0]) / (energies[2] - energies[0])
assert abs(n_counted[1] / density - 1) < 0.02       # finite k grid
assert abs(cq_counted / c_ox - 1) < 0.02            # finite k grid


# --- Accurate lattice density from the constant-energy contour at K ---
def lattice_density(energy, v):
    t_hop = 2 * hbar_v(v) / (3 * BOND)
    angle = 2 * np.pi * (np.arange(180) + 0.5) / 180
    k_corner = 4 * np.pi / (3 * np.sqrt(3) * BOND)
    low = np.zeros_like(angle)
    high = np.full_like(angle, 3 * energy / hbar_v(v))
    for _ in range(52):
        q = (low + high) / 2
        kx, ky = q * np.cos(angle), k_corner + q * np.sin(angle)
        f = (np.exp(1j * kx * BOND) + 2 * np.exp(-0.5j * kx * BOND)
             * np.cos(np.sqrt(3) * ky * BOND / 2))
        inside = t_hop * np.abs(f) < energy
        low = np.where(inside, q, low)
        high = np.where(inside, high, q)
    pocket_area = np.pi * np.mean(((low + high) / 2)**2)
    return 4 * pocket_area / (2 * np.pi)**2         # two spins, two valleys


def lattice_crossing(v, thickness):
    guess = crossing_formula(v, thickness)
    step = 0.01 * guess

    def mismatch(energy):
        dos = (lattice_density(energy + step, v)
               - lattice_density(energy - step, v)) / (2 * step)
        return dos - insulator_capacitance(thickness)
    return brentq(mismatch, 0.5 * guess, 1.5 * guess, xtol=1e-10)


e_lattice = lattice_crossing(velocity, eot)
v_high = 1.1 * velocity
gap = 0.1                                    # extra vacuum-like gap, nm
eot_gap = eot + KAPPA_SIO2 * gap
e_fast = crossing_formula(v_high, eot)
e_gap = crossing_formula(velocity, eot_gap)
# Tolerance covers nearest-neighbour band curvature, order (E/hopping)^2.
assert abs(e_lattice / e_f - 1) < 0.005
assert abs(lattice_crossing(v_high, eot) / e_fast - 1) < 0.005
assert abs(lattice_crossing(velocity, eot_gap) / e_gap - 1) < 0.005
assert abs(lattice_density(e_f, velocity) / c_ox / (e_f / 2) - 1) < 0.005


# --- Series law from minimum total energy at fixed gate voltage ---
def equilibrium_density(gate_voltage):
    def total_energy(n):
        band = 2 * hv * (np.pi * n)**1.5 / (3 * np.pi)
        return band + n**2 / (2 * c_ox) - n * gate_voltage
    return minimize_scalar(total_energy, bounds=(0, 5 * density),
                           method="bounded", options={"xatol": 1e-12}).x


dv = 0.01
c_total = (equilibrium_density(v_gate + dv)
           - equilibrium_density(v_gate - dv)) / (2 * dv)
assert abs(equilibrium_density(v_gate) / density - 1) < 1e-4
assert abs(c_total / (c_ox / 2) - 1) < 1e-3         # finite voltage step

# --- Room temperature: thermal average of the density of states ---
temperature = 300.0
kt = sc.k * temperature / sc.e


def thermal_cq(mu):
    energy = np.linspace(mu - 40 * kt, mu + 40 * kt, 40001)
    weight = 1 / (4 * kt * np.cosh((energy - mu) / (2 * kt))**2)
    return trapezoid(2 * np.abs(energy) / (np.pi * hv**2) * weight, energy)


mu_room = brentq(lambda mu: thermal_cq(mu) - c_ox, 0.05, 0.3, xtol=1e-12)
mu_closed = 2 * kt * np.arccosh(np.exp(e_f / (2 * kt)) / 2)
assert abs(mu_room - mu_closed) < 1e-7

# --- Gaussian potential fluctuations ---
# Assumes that a gate step moves the Dirac point equally everywhere.
# This needs regions much narrower than the insulator is thick.
# A local Fermi energy needs regions wider than about 1/k_f = 4.5 nm,
# so the 5.13 nm HfO2 film used below cannot meet both conditions.
sigma = 0.05                                 # rough width, eV


def disordered_cq(mean_energy):
    u = np.linspace(-8 * sigma, 8 * sigma, 40001)
    weight = np.exp(-u**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
    return trapezoid(2*np.abs(mean_energy + u) / (np.pi*hv**2) * weight, u)


e_disorder = brentq(lambda e: disordered_cq(e) - c_ox, 0.05, 0.3, xtol=1e-12)

# --- Insulator field and rough tunnelling leakage ---
# The leakage ignores in-plane momentum. If that is conserved, the current
# is lower by about ten orders of magnitude for SiO2 and far more for HfO2.
film = kappa_film / KAPPA_SIO2 * eot         # physical HfO2 thickness, nm
field_film = 10 * v_ox / film                # MV/cm
field_sio2 = 10 * v_ox / eot
breakdown_film = 4.0                         # rough value, MV/cm
attempt_rate = 1e15                          # rough value, 1/s


def leakage(barrier, mass, thickness):
    mass_factor = 2 * mass * sc.m_e * sc.e / sc.hbar**2 * 1e-18
    decay = np.sqrt(mass_factor * barrier)
    exponent = 2 * decay * thickness

    def wave(x, y):
        height = barrier - v_ox * x / thickness
        return [y[1], mass_factor * height * y[0]]
    start_slope = -np.sqrt(mass_factor * (barrier - v_ox))
    solution = solve_ivp(wave, (thickness, 0), [1.0, start_slope],
                         rtol=1e-9, atol=1e-12)
    exponent_wave = 2 * np.log(solution.y[0, -1])
    assert abs(exponent_wave / exponent - 1) < 0.03  # barrier tilt
    current = sc.e * density * 1e14 * attempt_rate * np.exp(-exponent)
    return exponent, current


barrier_film, mass_film = 2.0, 0.2           # rough values for HfO2
barrier_sio2, mass_sio2 = 3.5, 0.4           # rough values for SiO2
exp_film, j_film = leakage(barrier_film, mass_film, film)
exp_sio2, j_sio2 = leakage(barrier_sio2, mass_sio2, eot)

print(f"band velocity: {velocity:.2e} m/s")
print(f"hbar v: {hv:.4f} eV nm")
print(f"equivalent oxide thickness: {eot:.2f} nm")
print(f"SiO2 relative permittivity: {KAPPA_SIO2:.1f}")
print(f"vacuum permittivity: {EPS0:.5f} e/(V nm)")
print(f"insulator capacitance: {c_ox:.4f} e/(V nm^2)")
print(f"insulator capacitance: {c_ox * TO_UF_CM2:.3f} uF/cm^2")
print(f"Fermi energy at equality: {e_f:.4f} eV")
print(f"electron density: {density:.5f} nm^-2")
print(f"electron density: {density * 1e14:.3e} cm^-2")
print(f"Fermi wave number: {k_f:.4f} nm^-1")
print(f"voltage across insulator: {v_ox:.4f} V")
print(f"gate voltage from neutrality: {v_gate:.4f} V")
print(f"total capacitance, energy minimum: {c_total*TO_UF_CM2:.3f} uF/cm^2")
print(f"lattice count, density / formula: {n_counted[1]/density:.4f}")
print(f"lattice count, C_q / C_ox: {cq_counted/c_ox:.4f}")
print(f"carbon bond length: {BOND:.3f} nm")
print(f"lattice hopping energy: {hopping:.3f} eV")
print(f"shift from nearest-neighbour band curvature: {1000*(e_lattice-e_f):.3f} meV")
print(f"temperature of use: {temperature:.0f} K")
print(f"thermal energy: {1000*kt:.2f} meV")
print(f"shift from temperature: {1000*(mu_room-e_f):.3f} meV")
print(f"potential fluctuation width: {1000*sigma:.0f} meV")
print(f"shift from fluctuations, equal Dirac-point steps: {1000*(e_disorder-e_f):.3f} meV")
print(f"raised velocity: {v_high:.2e} m/s")
print(f"Fermi energy, raised velocity: {e_fast:.4f} eV")
print(f"change, raised velocity: {100*(e_fast/e_f-1):.1f} percent")
print(f"extra vacuum-like gap: {gap:.2f} nm")
print(f"equivalent thickness with gap: {eot_gap:.2f} nm")
print(f"Fermi energy with gap: {e_gap:.4f} eV")
print(f"change with gap: {100*(e_gap/e_f-1):.1f} percent")
print(f"HfO2 relative permittivity, rough: {kappa_film:.0f}")
print(f"HfO2 film thickness: {film:.2f} nm")
print(f"field in HfO2: {field_film:.3f} MV/cm")
print(f"HfO2 breakdown field, rough: {breakdown_film:.0f} MV/cm")
print(f"field in 1 nm SiO2: {field_sio2:.3f} MV/cm")
print(f"tunnelling attempt rate, rough: {attempt_rate:.0e} 1/s")
print(f"HfO2 barrier, rough: {barrier_film:.1f} eV")
print(f"HfO2 tunnelling mass, rough: {mass_film:.1f} electron masses")
print(f"HfO2 tunnelling exponent: {exp_film:.1f}")
print(f"HfO2 leakage, in-plane momentum ignored: {j_film:.0e} A/cm^2")
print(f"SiO2 barrier, rough: {barrier_sio2:.1f} eV")
print(f"SiO2 tunnelling mass, rough: {mass_sio2:.1f} electron masses")
print(f"SiO2 tunnelling exponent: {exp_sio2:.1f}")
print(f"SiO2 leakage, in-plane momentum ignored: {j_sio2:.0e} A/cm^2")
print("OK")
```

It prints:

```
band velocity: 1.00e+06 m/s
hbar v: 0.6582 eV nm
equivalent oxide thickness: 1.00 nm
SiO2 relative permittivity: 3.9
vacuum permittivity: 0.05526 e/(V nm)
insulator capacitance: 0.2155 e/(V nm^2)
insulator capacitance: 3.453 uF/cm^2
Fermi energy at equality: 0.1467 eV
electron density: 0.01581 nm^-2
electron density: 1.581e+12 cm^-2
Fermi wave number: 0.2228 nm^-1
voltage across insulator: 0.0733 V
gate voltage from neutrality: 0.2200 V
total capacitance, energy minimum: 1.726 uF/cm^2
lattice count, density / formula: 1.0009
lattice count, C_q / C_ox: 0.9996
carbon bond length: 0.142 nm
lattice hopping energy: 3.090 eV
shift from nearest-neighbour band curvature: -0.110 meV
temperature of use: 300 K
thermal energy: 25.85 meV
shift from temperature: -0.179 meV
potential fluctuation width: 50 meV
shift from fluctuations, equal Dirac-point steps: -0.048 meV
raised velocity: 1.10e+06 m/s
Fermi energy, raised velocity: 0.1775 eV
change, raised velocity: 21.0 percent
extra vacuum-like gap: 0.10 nm
equivalent thickness with gap: 1.39 nm
Fermi energy with gap: 0.1055 eV
change with gap: -28.1 percent
HfO2 relative permittivity, rough: 20
HfO2 film thickness: 5.13 nm
field in HfO2: 0.143 MV/cm
HfO2 breakdown field, rough: 4 MV/cm
field in 1 nm SiO2: 0.733 MV/cm
tunnelling attempt rate, rough: 1e+15 1/s
HfO2 barrier, rough: 2.0 eV
HfO2 tunnelling mass, rough: 0.2 electron masses
HfO2 tunnelling exponent: 33.2
HfO2 leakage, in-plane momentum ignored: 9e-07 A/cm^2
SiO2 barrier, rough: 3.5 eV
SiO2 tunnelling mass, rough: 0.4 electron masses
SiO2 tunnelling exponent: 12.1
SiO2 leakage, in-plane momentum ignored: 1e+03 A/cm^2
OK
```
